\section*{Phase Shift and Free-Carrier Loss of a Silicon Depletion Modulator}

\section{A phase that an even average misses}

A silicon rib 500 nm wide contains a lateral p--n junction. Raising the reverse bias from 0 to 4 V widens its depletion region from 68.2 to 161.9 nm. If the optical weight of the rib is spread evenly over its width, the removed carriers give a phase shift of 0.498 rad/mm. With the weight of the true guided mode, the same carriers give 0.646 rad/mm, which is 30\% more. The difference depends on where the depletion edges move.

The rib is 220 nm high, has a 90 nm slab on each side, and is surrounded by oxide. The wavelength is $\lambda=1550$ nm and the temperature 300 K. The p side, at $x<0$, has $N_A=4\times10^{17}$ cm$^{-3}$; the n side has $N_D=6\times10^{17}$ cm$^{-3}$. We first treat the junction by hand, with sharp depletion edges, and then replace each rough ingredient by a computed one.

\section{The junction by hand}

Let $\psi$ be the electrostatic potential, $V\ge0$ the reverse bias and $V_t=k_BT/q=25.85$ mV. We assume a static junction, doping uniform over the height, full ionisation, Boltzmann statistics, and a quasi-Fermi level for each carrier that is flat at the value set by its own contact. Then
\begin{equation}
\epsilon_s\psi''=-q(p-n+N),\qquad p=n_ie^{-\psi/V_t},\qquad n=n_ie^{(\psi-V)/V_t},
\label{poisson}
\end{equation}
with $N=-N_A$ on the left, $N=+N_D$ on the right, $\epsilon_s=11.7\,\epsilon_0$ and $n_i=10^{10}$ cm$^{-3}$.

Multiply by $\psi'$. The exponentials give $p'=-p\psi'/V_t$ and $n'=n\psi'/V_t$, so $p\psi'=-V_tp'$ and $n\psi'=V_tn'$. On the p side,
\begin{equation}
\left(\tfrac12\epsilon_s\psi'^2\right)'=q\left[N_A\psi'+V_tp'+V_tn'\right].
\end{equation}
Integrate from the neutral left end, where $\psi=\psi_L$, $\psi'=0$, $p=N_A$ and $n$ is negligible, to the junction plane, marked $j$, where the field strength is $E_j$:
\begin{equation}
\tfrac12\epsilon_sE_j^2=qN_A(\psi_j-\psi_L-V_t)+qV_t(p_j+n_j).
\end{equation}
On the n side the first term in the bracket is $-N_D\psi'$. Integrating from the junction to the neutral right end and changing the overall sign gives
\begin{equation}
\tfrac12\epsilon_sE_j^2=qN_D(\psi_R-\psi_j-V_t)+qV_t(p_j+n_j).
\end{equation}
Under zero or reverse bias the carriers at the junction plane are negligible here, and we drop $p_j+n_j$. Call the two brackets $a$ and $b$. Then $N_Aa=N_Db$, while $a+b=V_{bi}+V-2V_t$, because $\psi_R-\psi_L=V_{bi}+V$. Hence $a=N_D(a+b)/(N_A+N_D)$ and
\begin{equation}
E_j^2=\frac{2q}{\epsilon_s}\frac{N_AN_D}{N_A+N_D}\,(V_{bi}+V-2V_t),\qquad V_{bi}=V_t\ln\frac{N_AN_D}{n_i^2}.
\label{field}
\end{equation}
The $2V_t$ is the effect of the soft carrier tails at the two edges. The result fails under forward bias strong enough to fill the junction with carriers.

Gauss's law equates $\epsilon_sE_j$ to the charge uncovered on either side, so the equivalent sharp edges lie at
\begin{equation}
w_p=\frac{\epsilon_sE_j}{qN_A},\qquad w_n=\frac{\epsilon_sE_j}{qN_D}.
\end{equation}
With $V_{bi}=0.9155$ V, the bracket in (\ref{field}) is 0.864 V at zero bias and 4.864 V at 4 V. The prefactor is $7.42\times10^{14}$ V/m$^2$, so the fields are 0.253 and 0.601 MV/cm. The edges are
\begin{center}
\begin{tabular}{lccc}
 & 0 V & 4 V & growth\\
$w_p$ (nm) & 40.9 & 97.1 & 56.2\\
$w_n$ (nm) & 27.3 & 64.8 & 37.5
\end{tabular}
\end{center}

\section{From removed carriers to phase}

Carriers lower the refractive index and add absorption. At 1550 nm we use empirical power laws of Soref--Bennett type, with densities in cm$^{-3}$ and the power absorption coefficient $\alpha$ in cm$^{-1}$:
\begin{align}
\delta n&=-5.4\times10^{-22}n^{1.011}-1.53\times10^{-18}p^{0.838},\\
\alpha&=8.88\times10^{-21}n^{1.167}+5.84\times10^{-20}p^{1.109}.
\end{align}
Removing the holes of the p side raises the index by $8.61\times10^{-4}$; removing the electrons of the n side raises it by $5.08\times10^{-4}$. The cleared strips contribute
\begin{equation}
56.2\times8.61\times10^{-4}+37.5\times5.08\times10^{-4}=0.0674\ \text{nm}.
\label{strip}
\end{equation}
To turn this length into a change of the modal index we need a weight per unit width. The confinement factor of all the silicon, derived below, is $\Gamma=1.006$. Putting all of it evenly into the rib gives $1.006/500=2.01\times10^{-3}$ per nm. With $k_0=2\pi/\lambda=4054$ rad/mm the phase is
\begin{equation}
4054\times2.01\times10^{-3}\times0.0674=0.55\ \text{rad/mm}.
\end{equation}
The even average quoted at the start, 0.498 rad/mm, is lower because it leaves the slabs their own share of $\Gamma$. The ratio of the two puts that share at about a tenth.

Turned around, the true result of 0.646 rad/mm needs a mean weight of $0.646/(4054\times0.0674)=2.36\times10^{-3}$ per nm in the cleared strips. The strips lie within 100 nm of the centre, where the mode is strong, and they count for more than the average part of the rib.

\section{The weight derived}

Let fields vary as $e^{i(\beta z-\omega t)}$, so that loss means $\mathrm{Im}\,\epsilon>0$, and scale the magnetic field as $\mathbf h=Z_0\mathbf H$. Maxwell's equations are
\begin{equation}
\nabla\times\mathbf E=ik_0\mathbf h,\qquad \nabla\times\mathbf h=-ik_0\epsilon\mathbf E .
\end{equation}
Let $(\mathbf E_1,\mathbf h_1)$ be the mode of the lossless guide with real $\epsilon$, and $(\mathbf E_2,\mathbf h_2)$ that of the guide with $\epsilon+\delta\epsilon$. From $\nabla\cdot(\mathbf A\times\mathbf B)=\mathbf B\cdot\nabla\times\mathbf A-\mathbf A\cdot\nabla\times\mathbf B$,
\begin{align}
\nabla\cdot(\mathbf E_2\times\mathbf h_1^*)&=ik_0\mathbf h_1^*\cdot\mathbf h_2-ik_0\epsilon\,\mathbf E_1^*\cdot\mathbf E_2,\\
\nabla\cdot(\mathbf E_1^*\times\mathbf h_2)&=-ik_0\mathbf h_1^*\cdot\mathbf h_2+ik_0(\epsilon+\delta\epsilon)\mathbf E_1^*\cdot\mathbf E_2 .
\end{align}
In the sum all terms but $ik_0\,\delta\epsilon\,\mathbf E_1^*\cdot\mathbf E_2$ cancel. Integrate over the cross-section. The transverse part of the divergence becomes a boundary term, which vanishes for a bound mode or at metal walls. The $z$ derivative gives $i(\beta_2-\beta_1)=ik_0\,\delta n_{\rm eff}$. Therefore
\begin{equation}
\delta n_{\rm eff}=\frac{\int\delta\epsilon\,\mathbf E_1^*\cdot\mathbf E_2\,dA}{\int(\mathbf E_2\times\mathbf h_1^*+\mathbf E_1^*\times\mathbf h_2)_z\,dA}
\simeq\frac{\int\delta\epsilon\,|\mathbf E|^2dA}{2\,\mathrm{Re}\int(\mathbf E\times\mathbf h^*)_z\,dA}.
\label{pert}
\end{equation}
The last step sets mode 2 equal to mode 1 and is of first order in $\delta\epsilon$. For a plane wave in a uniform medium $h=n_{\rm Si}E$, and the formula returns $\delta\epsilon/2n_{\rm Si}=\delta n$, as it must.

A uniform index change of the silicon has $\delta\epsilon=2n_{\rm Si}\delta n$, which defines $\Gamma=\delta n_{\rm eff}/\delta n$. The denominator is the power flow and not the stored energy, so $\Gamma$ is not an energy fraction and may exceed one, as it does here.

A medium with power absorption $\alpha$ has the imaginary index $\alpha\lambda/4\pi$, since power decays twice as fast as the field. The carriers thus enter as
\begin{equation}
\delta\epsilon=\left(n_{\rm Si}+\delta n+\frac{i\alpha\lambda}{4\pi}\right)^2-n_{\rm Si}^2,\qquad n_{\rm Si}=3.476 .
\label{deps}
\end{equation}
Phase per length and modal loss follow as
\begin{equation}
\frac{\Delta\phi}{L}=k_0\,\mathrm{Re}[\delta n_{\rm eff}(V)-\delta n_{\rm eff}(0)],\qquad \alpha_{\rm mode}=2k_0\,\mathrm{Im}\,\delta n_{\rm eff}(V).
\label{out}
\end{equation}

\section{The method in general}

\subsection*{Carriers}
Place nodes at spacing $s$ and integrate (\ref{poisson}) over the cell around each node:
\begin{equation}
F_i=\frac{\epsilon_s}{s}(2\psi_i-\psi_{i-1}-\psi_{i+1})-qs(p_i-n_i+N_i)=0 .
\end{equation}
The end values are those of neutral silicon. A node on an abrupt junction has half a cell on each side and carries $N_i=(N_D-N_A)/2$. Since $\partial p/\partial\psi=-p/V_t$ and $\partial n/\partial\psi=n/V_t$, the Newton matrix has
\begin{equation}
J_{ii}=\frac{2\epsilon_s}{s}+\frac{qs}{V_t}(p_i+n_i),\qquad J_{i,i\pm1}=-\frac{\epsilon_s}{s}.
\end{equation}
Solve $J\,\delta\psi=-F$ repeatedly, starting from the parabolas of the sharp-edged junction and limiting each update to 0.1 V so that the exponentials stay under control. The spacing must resolve the Debye length $\sqrt{\epsilon_sV_t/qN}$, about 6 nm on the p side; we take $s=1$ nm.

\subsection*{Mode}
Measure $x$ and $y$ in units of $1/k_0$ and write $\nu$ for the modal index. The transverse parts of Maxwell's equations are
\begin{align}
\nu E_x&=h_y-i\partial_xE_z, & \nu E_y&=-h_x-i\partial_yE_z,\\
\nu h_y&=\epsilon E_x-i\partial_yh_z, & -\nu h_x&=\epsilon E_y+i\partial_xh_z .
\end{align}
The $z$ component of the first curl gives $h_z=-ic$ with $c=\partial_xE_y-\partial_yE_x$. The condition $\nabla\cdot(\epsilon\mathbf E)=0$ gives $E_z=id/(\nu\epsilon)$ with $d=\partial_x(\epsilon E_x)+\partial_y(\epsilon E_y)$. Multiply the first line by $\nu$ and insert the rest:
\begin{align}
\nu^2E_x&=\epsilon E_x-\partial_yc+\partial_x(d/\epsilon),\nonumber\\
\nu^2E_y&=\epsilon E_y+\partial_xc+\partial_y(d/\epsilon).
\label{eig}
\end{align}
This is a sparse eigenproblem on a staggered grid. Put $E_z$ on the grid nodes, $E_x$ and $E_y$ on the edges between them, and $h_z$ at the cell centres. With material boundaries on grid lines, each field component is tangential to any interface that cuts its own averaging cell, so the area average of $\epsilon$ is the right value for it. The rib mode has $\nu=2.567$.

\subsection*{Weights}
On the grid, (\ref{pert}) is a sum over field points. Each point's $\delta\epsilon$ is an average over neighbouring cells, so its $|E|^2$ times area is handed back to those cells in the same proportions. Adding up the silicon cells of column $i$ gives a number $g_i$, and
\begin{equation}
\delta n_{\rm eff}(V)=\sum_ig_i\,\overline{\delta\epsilon}_i(V),\qquad \Gamma=2n_{\rm Si}\sum_ig_i ,
\label{sum}
\end{equation}
where the bar is the mean over the column width, taken from the finer Poisson nodes. The algorithm is then:
\begin{enumerate}
\item Solve (\ref{eig}) once, without carriers, and form the $g_i$.
\item For each bias, solve the Poisson equation for $n(x)$ and $p(x)$.
\item Convert them with (\ref{deps}), average over columns and sum with (\ref{sum}).
\item Read phase and loss from (\ref{out}).
\end{enumerate}

\section{Reading the results}

\begin{center}
\begin{tabular}{cccc}
$V$ (V) & width (nm) & phase (rad/mm) & loss (dB/cm)\\
0 & 68.2 & 0 & 12.6\\
1 & 100.2 & 0.229 & 11.6\\
2 & 124.2 & 0.396 & 10.8\\
3 & 144.3 & 0.531 & 10.1\\
4 & 161.9 & 0.646 & 9.6
\end{tabular}
\end{center}

The first volt yields 0.229 rad/mm and the fourth 0.115, a ratio of 2.0. The width grows as the square root of the bracket in (\ref{field}), which by itself gives $(\sqrt{1.864}-\sqrt{0.864})/(\sqrt{4.864}-\sqrt{3.864})=1.8$. In the sharp-edged picture the rest comes from the weight, which falls as the edges move away from the centre.

The loss falls with bias because absorbing carriers leave. The laws give $\alpha=1.94$ cm$^{-1}$ for the p side and 4.96 cm$^{-1}$ for the n side. With the mean weight found from the phase, the expected drop is $2.36\times10^{-3}(56.2\times1.94+37.5\times4.96)=0.70$ cm$^{-1}$. One cm$^{-1}$ is 4.34 dB/cm, so this is 3.0 dB/cm; the computed drop is 3.1.

For a swing from 0 to 4 V,
\begin{equation}
V_\pi L=\frac{\pi\times4\ \text{V}}{0.646\ \text{rad/mm}}=19.5\ \text{V\,mm}=1.95\ \text{V\,cm}.
\end{equation}
A phase of $\pi$ takes 4.87 mm, over which the zero-bias carrier loss is 6.1 dB. Because the phase is not linear in $V$, $V_\pi L$ belongs to the stated swing.

Holes give more index change per unit absorption than electrons at these dopings, which suggests moving the junction toward the n side. With all else fixed, a junction at $+60$ nm gives 0.656 rad/mm and 10.8 dB/cm at zero bias; one at $-60$ nm gives 0.561 rad/mm and 14.8 dB/cm. In the first case the strip cleared of holes runs from $-37$ to $+19$ nm, across the centre of the mode. In the second it lies between $-157$ and $-101$ nm. The loss differs because the shift exchanges n-type for p-type silicon in the rib. Three positions do not locate an optimum.

\section{Tests of the chain}

The peak field from the numerical Poisson solution agrees with (\ref{field}) within 0.2\% at all five biases. The mode solver was tested on a 220 nm film between metal side walls 1200 nm apart, where the modes follow from the slab dispersion relation. Its index errors were $5\times10^{-4}$ for the TE mode and $1.0\times10^{-3}$ for an oblique TM mode, which involves the field normal to the film.

To test (\ref{pert}), the complex $\delta\epsilon$ was put into the eigenproblem and the mode solved anew at 0 and 4 V. Relative to that result, the perturbation formula is off by 0.002\% in phase and 0.03\% in loss. The sharp-edged carriers of the hand calculation, weighted with the true mode, give 0.645 rad/mm against 0.646. Halving the Poisson spacing moves the phase by 0.002\%. Halving the optical cells, to 6.25 nm by 5 nm in the upper rib, moved it by 0.15\% and the zero-bias loss by 0.06\%. The numerical error is thus far below that of the physical model.

\section{What a real device changes}

Each effect below was evaluated with the others absent, and percentages refer to the phase of 0.646 rad/mm.

The largest effect left out of the model is the dc Kerr effect. In the cubic polarisation $\epsilon_0\chi^{(3)}(E_0+E_1\cos\omega t)^3$, the term linear in $E_1$ at frequency $\omega$ is $3\epsilon_0\chi^{(3)}E_0^2E_1\cos\omega t$, so the static field adds $\delta\epsilon=3\chi^{(3)}E_0^2$. For the optical component along the junction field and a rough $\chi^{(3)}=2.5\times10^{-19}$ m$^2$/V$^2$, this adds 0.198 rad/mm, or 31\%. The share is proportional to $\chi^{(3)}$, which is not well known; $1.7\times10^{-19}$ m$^2$/V$^2$, the value implied by a Kerr coefficient $n_2=4\times10^{-18}$ m$^2$/W, would give 21\%. It has the same sign as depletion. Including it would lower $V_\pi L$ to about 1.5 V\,cm, so the carrier result alone should not be read as the whole phase of the device.

The carrier law matters too. An older fit of the same type gives 0.741 rad/mm and 13.8 dB/cm. A Drude model with masses 0.26 and 0.39 electron masses and mobilities 450 and 220 cm$^2$/Vs gives 0.434 rad/mm but 2.1 dB/cm, a sixth of the loss from the fitted law.

Electrostatics beyond one dimension adds 13\%, here relative to a one-dimensional solution on the same 5 nm grid; the estimate comes from a two-dimensional solution for a film of constant height with field in the oxide, with the carriers averaged evenly over the height. This overstates the gain, because the extra depletion lies mostly near the film surfaces, where the mode is weaker; weighting by the vertical mode profile lowers it to roughly 10\%. Grading the junction over 20 nm rms removes 7\%. Treating dopants as isolated levels 45 meV deep leaves 84\% of donors and 81\% of acceptors ionised in neutral silicon, and scaling the carriers accordingly removes 16\%. At 350 K, with the optical laws and the band gap unchanged, the junction gives 1.6\% more; letting the gap shrink with temperature raises this to about 2\%. Degeneracy shifts the built-in voltage by only 0.3 mV. Band-gap narrowing by the doping, also left out, lowers it by 20 to 30 mV according to two empirical fits, which adds 0.5 to 0.9\% to the phase.

At 4 V the avalanche integral for electrons, with rough local-field coefficients, is 0.35, where breakdown corresponds to 1; other common sets of coefficients give 0.29 to 0.44. The tunnelling exponent for a triangular barrier of 1.12 eV and a mass of 0.2 electron masses is 60; an empirical law for phonon-assisted tunnelling across the indirect gap gives about 32. Either way tunnelling is negligible for the carrier densities. Contacts doped to $10^{20}$ cm$^{-3}$ beyond 800 nm from the centre would add 0.8 dB/cm, if the absorption law may be extrapolated that far.

The dimensions and dopings are rough typical values for silicon depletion modulators, whose $V_\pi L$ is roughly 1 to 3 V\,cm; none of the parameters is far from that practice. Real implanted junctions break the assumption of abrupt, uniform doping, which for the grading above costs 7\%. Sidewall scattering adds to the loss, and the speed of the device, set in part by series resistance and capacitance, lies outside this static calculation. The main values are in the numerical output that follows.

\section*{Table of computed values}
\begin{verbatim}
wavelength 1550 nm; indices Si 3.476, oxide 1.444; T 300 K
rib 500 x 220 nm, slab 90 nm
NA 4.0e+17, ND 6.0e+17, ni 1.0e+10 cm^-3
static permittivity Si 11.7, oxide 3.9
index law (factor, exponent; cm^-3): e (5.4e-22, 1.011) h (1.53e-18, 0.838)
absorption law (cm^-1; cm^-3): e (8.88e-21, 1.167) h (5.84e-20, 1.109)
thermal voltage 25.85 mV, built-in voltage 0.9155 V
film index TE 2.8478, TM 2.0533
solver error in index: TE 4.7e-04, oblique TM 9.7e-04
rib mode n_eff 2.5672 (coarse mesh 2.5664)
confinement factor of silicon 1.0057
V (V) | width (nm) | peak field (MV/cm) | phase (rad/mm) | loss (dB/cm)
0 | 68.2 | 0.253 | 0.0000 | 12.63
1 | 100.2 | 0.372 | 0.2290 | 11.55
2 | 124.2 | 0.461 | 0.3957 | 10.76
3 | 144.3 | 0.536 | 0.5308 | 10.12
4 | 161.9 | 0.601 | 0.6457 | 9.56
Re index shift from carriers: 0 V -5.6721e-04, 4 V -4.0794e-04
V_pi L at 4 V: 1.946 V cm; pi length 4.87 mm
loss over pi length at 0 V 6.15 dB
loss times V_pi L 24.6 V dB
perturbation vs direct: phase 0.002 %, loss 0.034 %
sharp-edge model phase 0.6451 rad/mm
even weighting over rib: phase 0.4979 rad/mm
shift on halving Poisson mesh: phase 0.002 %
shift on halving mode mesh: phase 0.15 %, loss 0.06 %
junction at -60 nm: phase 0.5606 rad/mm, 0 V loss 14.75 dB/cm
junction at 60 nm: phase 0.6560 rad/mm, 0 V loss 10.83 dB/cm
Neglected effects, phase for 0 to 4 V:
dc Kerr (chi3 2.5e-19 m^2/V^2): +0.1976 rad/mm, +30.6 %
oxide fringing field +13.1 %
junction graded over 20 nm (rms) -7.2 %
older fit: phase 0.7407 rad/mm, 0 V loss 13.76 dB/cm
Drude: phase 0.4338 rad/mm, 0 V loss 2.10 dB/cm
ionised fraction, isolated levels: donors 0.835, acceptors 0.808
phase change from incomplete ionisation -16.4 %
junction at 350 K +1.62 %
degeneracy shift of built-in voltage 0.31 mV
ionisation integral at 4 V 0.353 (breakdown at 1)
tunnelling exponent at 4 V 60.3
contacts 1e20 cm^-3 beyond 800 nm: loss 0.839 dB/cm
\end{verbatim}
